# Testing a spherical open p shell for a saddle point in PAW: a numerical check

```python
# Saddle test of the spherical self-consistent solution of an open p shell (C atom).
# Spin-up 2p occupancy matrix n = f*1 + dn, f = 2/3, dn traceless Hermitian.
# Claim: relaxed Hessian H = K_nn - B A^-1 B^T (K kernel, A orbital-rotation block with
# diagonal 2(e_q-e_p)/(n_p-n_q) plus K, B coupling) has eigenvalues lam2 (5x), lam1 (3x),
# equal to d2E/dt2 of fixed-occupation SCF runs at n_m = f + t d_m. Saddle if min < 0.
# Frozen orbitals: Hartree 6F2/25, LSDA xc (3/10pi) int f_uu R^4 r^2 dr, HF -(F0-F2/5);
# F^l Slater integrals, reproduced by the PAW split with compensation charge Q_l g_l.
# Fermi smearing sigma: occupation-map gain = -lam f(1-f)/sigma.  Hartree atomic units.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.integrate import cumulative_trapezoid as cum
from scipy.constants import physical_constants
from pyscf import gto, scf, dft
from pyscf.dft import libxc, numint

EV = physical_constants['Hartree energy in eV'][0]
mol = gto.M(atom='C 0 0 0', basis='cc-pvtz', spin=2, verbose=0)
nao = mol.nao_nr()
S = mol.intor('int1e_ovlp')
h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
eri = mol.intor('int2e').reshape(nao, nao, nao, nao)
Jm = eri.reshape(nao**2, nao**2)
Xm = np.ascontiguousarray(eri.transpose(0, 2, 1, 3)).reshape(nao**2, nao**2)
grids = dft.gen_grid.Grids(mol)
grids.atom_grid = (60, 194)
grids.prune = None
grids.build()
keep = (np.linalg.norm(grids.coords, axis=1) < 11.0) & (grids.weights != 0)
w = grids.weights[keep]
ao = np.ascontiguousarray(numint.eval_ao(mol, np.ascontiguousarray(grids.coords[keep]), deriv=1))
ng = len(w)

# orthonormal basis of (m, parity) blocks; label = 4m + parity
par = np.concatenate([[(-1.0)**mol.bas_angular(i)] * (mol.bas_nctr(i) * (2 * mol.bas_angular(i) + 1))
                      for i in range(mol.nbas)])
sv, su = np.linalg.eigh(S)
X = su @ np.diag(sv**-0.5) @ su.T
ev, vec = np.linalg.eigh(X @ (-1j * mol.intor('int1e_cg_irxp', comp=3)[2]) @ X + 0.25 * np.diag(par))
lab = np.rint(4 * ev).astype(int)
assert abs(4 * ev - lab).max() < 1e-8
U = X @ vec
mask = lab[:, None] == lab[None, :]

def xc_terms(xc, D, deriv):
    """Energy and derivatives in u = (rho_a, grad rho_a, rho_b, grad rho_b)."""
    u = np.empty((2, 4, ng))
    for s in range(2):
        c = ao[0] @ D[s].real
        u[s] = np.einsum('gi,kgi->kg', c, ao)
        u[s, 1:] *= 2
    gga = xc.startswith('PBE')
    arg = (u[0], u[1]) if gga else (u[0, 0].copy(), u[1, 0].copy())
    exc, vxc, fxc = libxc.eval_xc(xc, arg, spin=1, deriv=deriv)[:3]
    jac = np.zeros((5, 8, ng))            # d(rho_a,rho_b,s_aa,s_ab,s_bb)/du
    jac[0, 0] = jac[1, 4] = 1
    jac[2, 1:4], jac[3, 1:4], jac[3, 5:8], jac[4, 5:8] = 2 * u[0, 1:], u[1, 1:], u[0, 1:], 2 * u[1, 1:]
    v5 = np.zeros((5, ng))
    v5[:2] = vxc[0].T
    if gga:
        v5[2:] = vxc[1].T
    f8 = None
    if deriv == 2:
        f5 = np.zeros((5, 5, ng))
        f5[0, 0], f5[0, 1], f5[1, 1] = fxc[0].T
        if gga:
            f5[:2, 2:] = fxc[1].T.reshape(2, 3, ng)
            f5[2, 2], f5[2, 3], f5[2, 4], f5[3, 3], f5[3, 4], f5[4, 4] = fxc[2].T
        for i in range(5):
            for j in range(i):
                f5[i, j] = f5[j, i]
        f8 = np.einsum('yig,yjg->ijg', jac, np.einsum('yzg,zjg->yjg', f5, jac))
        for k in range(1, 4):
            f8[k, k] += 2 * v5[2]
            f8[4 + k, 4 + k] += 2 * v5[4]
            f8[k, 4 + k] += v5[3]
            f8[4 + k, k] += v5[3]
    return np.dot(w * exc, u[0, 0] + u[1, 0]), np.einsum('yig,yg->ig', jac, v5), f8

def fock(xc, D):
    Dt = (D[0] + D[1]).real
    J = (Jm @ Dt.ravel()).reshape(nao, nao)
    E = np.sum(Dt * (h + 0.5 * J))
    F = [(h + J).astype(complex) for s in range(2)]
    if xc == 'HF':
        for s in range(2):
            K = (Xm @ D[s].real.ravel() + 1j * (Xm @ D[s].imag.ravel())).reshape(nao, nao)
            F[s] -= K
            E -= 0.5 * np.sum(D[s].conj() * K).real
    else:
        exc, v8, _ = xc_terms(xc, D, 1)
        E += exc
        for s in range(2):
            vv = v8[4 * s:4 * s + 4] * w
            vv[0] *= 0.5
            m = ao[0].T @ np.einsum('kg,kgi->gi', vv, ao)
            F[s] += m + m.T
    return E, np.array(F)

def occupy(Fo, occ_p):
    D, eps = np.zeros((2, nao, nao), complex), []
    for s in range(2):
        fill = [(1, [1.0, 1.0])] + ([(4 * m - 1, [occ_p[m + 1]]) for m in (-1, 0, 1)] if s == 0 else [])
        for key, occ in fill:
            idx = np.where(lab == key)[0]
            e, v = np.linalg.eigh(Fo[s][np.ix_(idx, idx)])
            C = U[:, idx] @ v[:, :len(occ)]
            D[s] += (C * np.array(occ)) @ C.conj().T
            if key != 1:
                eps.append(e[0])
    return D, np.array(eps)

def run_scf(xc, occ_p, D):
    """SCF (DIIS) with fixed 2p-up occupations for m = -1, 0, 1."""
    Fs, Es = [], []
    for it in range(120):
        E, F = fock(xc, D)
        Fo = np.array([mask * (U.conj().T @ F[s] @ U) for s in range(2)])
        if it > 0:
            Do = [U.conj().T @ S @ D[s] @ S @ U for s in range(2)]
            err = np.array([Fo[s] @ Do[s] - Do[s] @ Fo[s] for s in range(2)]).ravel()
            if abs(err).max() < 1e-9:
                return E, D, F, occupy(Fo, occ_p)[1]
            Fs, Es = (Fs + [Fo])[-6:], (Es + [err])[-6:]
            B = (np.array(Es).conj() @ np.array(Es).T).real
            d = np.sqrt(np.diag(B))
            c = np.linalg.lstsq(B / np.outer(d, d), 1 / d, rcond=1e-13)[0] / d
            Fo = np.tensordot(c / c.sum(), np.array(Fs), 1)
        D = occupy(Fo, occ_p)[0]
    raise AssertionError('SCF not converged')

f, t, sigma, rc = 2 / 3, 0.01, 0.005, 1.5
d2, d1 = np.array([-1, 2, -1]) / 6**0.5, np.array([-1, 0, 1]) / 2**0.5
I3 = np.eye(3)
off = [(0, 1), (0, 2), (1, 2)]
sym = [np.diag([1, -1, 0]) / 2**0.5, np.diag([-1, -1, 2]) / 6**0.5] + \
      [(np.outer(I3[a], I3[b]) + np.outer(I3[b], I3[a])) / 2**0.5 for a, b in off] + [I3 / 3**0.5]
asym = [(np.outer(I3[a], I3[b]) - np.outer(I3[b], I3[a])) / 2**0.5 for a, b in off]

def hessian(xc, D0, C, e, occ, dirs, sgn):
    """Second-order matrix over (dn directions, rotations); sgn=-1: imaginary sector."""
    nd, Dm, diag, spin, core, P = len(dirs), [], [], [], [], []
    for M in dirs:
        Dm.append(C[0][:, 2:5] @ M @ C[0][:, 2:5].T); diag.append(0.0); spin.append(0); core.append(False)
    for s in range(2):
        pq = np.array([(p, q) for p in range(nao) for q in range(p + 1, nao) if occ[s][p] != occ[s][q]])
        for p, q in pq:
            Dm.append(np.outer(C[s][:, p], C[s][:, q]) + sgn * np.outer(C[s][:, q], C[s][:, p]))
            diag.append(2 * (e[s][q] - e[s][p]) / (occ[s][p] - occ[s][q]))
            spin.append(s); core.append(p == 0)
        if xc != 'HF' and sgn == 1:
            mo = np.ascontiguousarray((ao @ C[s]).transpose(2, 0, 1))
            Ps = 2 * (mo[pq[:, 0]] * mo[pq[:, 1], :1] + mo[pq[:, 1]] * mo[pq[:, 0], :1])
            Ps[:, 0] *= 0.5
            if s == 0:
                Pn = 2 * np.einsum('dab,ag,bkg->dkg', np.array(dirs), mo[2:5, 0], mo[2:5])
                Pn[:, 0] *= 0.5
                Ps = np.concatenate([Pn, Ps])
            P.append(Ps)
    Dm, spin, core = np.array(Dm).reshape(len(Dm), -1), np.array(spin), np.array(core)
    KH = Dm @ Jm @ Dm.T
    H = KH + np.diag(diag)
    if xc == 'HF':
        H -= (Dm @ Xm @ Dm.T) * (spin[:, None] == spin[None, :])
    elif sgn == 1:
        f8 = xc_terms(xc, D0, 2)[2] * w
        H += np.block([[P[s].reshape(len(P[s]), -1) @ np.einsum(
            'abg,jbg->jag', f8[4 * s:4 * s + 4, 4 * r:4 * r + 4], P[r]).reshape(len(P[r]), -1).T
            for r in range(2)] for s in range(2)])
    def schur(sel):
        return H[:nd, :nd] - H[:nd, sel] @ np.linalg.solve(H[np.ix_(sel, sel)], H[sel, :nd])
    rot = np.arange(nd, len(H))
    amin = np.linalg.eigvalsh(H[nd:, nd:])[0]
    assert amin > 0
    rel = schur(rot)
    if xc == 'HF' or sgn == 1:            # inertia additivity (needs non-zero eigenvalues)
        assert (np.linalg.eigvalsh(H) < 0).sum() == (np.linalg.eigvalsh(rel) < 0).sum()
    return KH[0, 0], H[:nd, :nd], schur(rot[~core[nd:]]), rel, amin

r = 5e-4 * np.arange(24001)
r[0] = 1e-8
ic = int(round(rc / 5e-4))
aoz = numint.eval_ao(mol, np.column_stack([0 * r, 0 * r, r]))

def slater(a, l, n=None):
    x, a = r[:n], a[:n]
    outer = cum(a / x**(l + 1), x, initial=0)
    v = cum(a * x**l, x, initial=0) / x**(l + 1) + x**l * (outer[-1] - outer)
    return cum(a * v, x)[-1]

def paw_slater(R, l):
    """Returns Q_l, the three PAW pieces, and the sum without compensation charge."""
    dr = 5e-4
    rhs = [R[ic], (R[ic + 1] - R[ic - 1]) / (2 * dr), (R[ic + 1] - 2 * R[ic] + R[ic - 1]) / dr**2]
    c = np.linalg.solve([[rc, rc**3, rc**5], [1, 3 * rc**2, 5 * rc**4], [0, 6 * rc, 20 * rc**3]], rhs)
    Rs = np.where(r < rc, c[0] * r + c[1] * r**3 + c[2] * r**5, R)
    a, at = (r * R)**2, (r * Rs)**2
    g = np.where(r < rc, r**(l + 2) * (1 - (r / rc)**2)**3, 0.0)
    g /= cum(g * r**l, r)[-1]
    Q = cum((a - at) * r**l, r)[-1]
    bare = slater(at, l) + slater(a, l, ic + 1) - slater(at, l, ic + 1)
    return Q, slater(at + Q * g, l), slater(a, l, ic + 1), slater(at + Q * g, l, ic + 1), bare

def fermi_amplitude(eps):
    occf = lambda mu: 1 / (1 + np.exp((eps - mu) / sigma))
    mu = brentq(lambda m: occf(m).sum() - 3 * f, eps.mean() - 20 * sigma, eps.mean() + 20 * sigma, xtol=1e-14)
    return d2 @ occf(mu)

entropy = lambda n: -np.sum(n * np.log(n) + (1 - n) * np.log(1 - n))
s2 = (entropy(f + t * d2) + entropy(f - t * d2) - 2 * entropy(f + 0 * d2)) / t**2
assert abs(s2 + 1 / (f * (1 - f))) < 1e-3
print(f'C atom cc-pVTZ: {nao} functions, {ng} grid points, f = {f:.6f}')
print(f't = {t}, sigma = {sigma} Ha, rc = {rc} bohr, -d2S/dt2 = {-s2:.4f}')
guess = scf.hf.init_guess_by_minao(mol) / 2
for name, xc in (('LSDA', 'LDA,VWN'), ('PBE', 'PBE,PBE'), ('HF', 'HF')):
    E0, D0, F0, eps0 = run_scf(xc, [f] * 3, np.array([guess, guess], complex))
    assert np.ptp(eps0) < 1e-7 and abs(D0.imag).max() < 1e-8
    e, C = zip(*[eigh(F0[s].real, S) for s in range(2)])
    occ = np.zeros((2, nao)); occ[:, :2] = 1; occ[0, 2:5] = f
    assert max(abs((C[s] * occ[s]) @ C[s].T - D0[s].real).max() for s in range(2)) < 1e-6
    print(f'--- {name}: E0 = {E0:.6f} Ha, eps(2s up) = {e[0][1]:.5f}, eps(2p up) = {eps0[0]:.5f} Ha')
    lam, frz = {}, {}
    for l, dirs, sgn, d, n in ((2, sym, 1, d2, 5), (1, asym, -1, d1, 3)):
        kh, fro, fc, rel, amin = hessian(xc, D0, C, e, occ, dirs, sgn)
        for M in (fro, fc, rel):          # degeneracy, and decoupling of the trace
            assert abs(M[:n] - M[0, 0] * np.eye(len(M))[:n]).max() < 1e-6
        lam[l], frz[l] = np.linalg.eigvalsh(rel[:n, :n])[0], fro[0, 0]
        assert fro[0, 0] >= fc[0, 0] - 1e-9 and fc[0, 0] >= rel[0, 0] - 1e-9
        Ep, _, _, ep = run_scf(xc, f + t * d, D0)
        Em, _, _, em = run_scf(xc, f - t * d, D0)
        fdE, fdJ = (Ep + Em - 2 * E0) / t**2, d @ (ep - em) / (2 * t)
        assert abs(fdE - lam[l]) < 5e-5 and abs(fdJ - lam[l]) < 5e-5   # O(t^2) error
        print(f'l={l} frozen {fro[0,0]:.6f}, frozen core {fc[0,0]:.6f}, relaxed {lam[l]:.6f} Ha')
        print(f'l={l} FD energy {fdE:.6f}, FD Janak {fdJ:.6f}, min eig A {amin:.4f} Ha')
        if l == 2:
            kh2 = kh
            print(f'l=2 frozen Hartree {kh:.6f}, frozen xc {fro[0,0]-kh:.6f}, trace mode {rel[5,5]:.5f} Ha')
            if xc != 'HF':
                gain = (fermi_amplitude(ep) - fermi_amplitude(em)) / (2 * t)
                pred = -lam[2] * f * (1 - f) / sigma
                assert abs(gain - pred) < 0.01 * abs(pred) + 3e-3
                print(f'Fermi map gain: direct {gain:.4f}, formula {pred:.4f}')
        elif xc != 'HF':
            assert abs(Ep - E0) < 1e-9 and abs(lam[1]) < 1e-10
    lmin = min(lam.values())
    print(f'lowest eigenvalue {lmin:.6f} Ha = {lmin*EV:.4f} eV:',
          'saddle' if lmin < -1e-4 else 'no negative direction')
    if xc != 'HF' and lam[2] < 0:
        sc = -lam[2] * f * (1 - f)
        print(f'sigma_c = {sc:.6f} Ha = {sc*EV:.4f} eV')
    dE = run_scf(xc, [1.0, 0.0, 1.0], D0)[0] - E0
    print(f'E(1,0,1)-E0 = {dE:.6f} Ha = {dE*EV:.4f} eV, quadratic lam2/3 = {lam[2]/3:.6f} Ha')
    R = np.sqrt(4 * np.pi / 3 * ((aoz @ C[0][:, 2:5])**2).sum(1))
    Fl = {}
    for l in (0, 2):
        Q, smooth, ae, ps, bare = paw_slater(R, l)
        Fl[l] = smooth + ae - ps
        assert abs(Fl[l] - slater((r * R)**2, l)) < 1e-5 and abs(bare - Fl[l]) > 1e-4
        if xc == 'LDA,VWN':
            print(f'PAW l={l}: Q = {Q:.6f} bohr^{l}, smooth {smooth:.6f}, AE {ae:.6f}, PS {ps:.6f} Ha')
            print(f'PAW l={l}: without compensation charge F = {bare:.6f} Ha')
    assert abs(6 / 25 * Fl[2] - kh2) < 1e-5      # PAW radial sum against Gaussian integrals
    print(f'PAW F0 = {Fl[0]:.6f}, F2 = {Fl[2]:.6f}, 6F2/25 = {6/25*Fl[2]:.6f} Ha')
    if xc == 'HF':
        ueff = Fl[0] - Fl[2] / 5
        assert abs(frz[2] + ueff) < 1e-5 and abs(frz[1] + ueff) < 1e-5 and lmin < 0 and dE < 0
        print(f'F0 - F2/5 = {ueff:.6f} Ha')
    if xc == 'LDA,VWN':
        rho = [np.einsum('gi,gi->g', aoz @ D0[s].real, aoz) for s in range(2)]
        fuu = libxc.eval_xc(xc, (rho[0], rho[1]), spin=1, deriv=2)[2][0][:, 0]
        kx = 3 / (10 * np.pi) * cum(fuu * R**4 * r**2, r, initial=0)
        assert abs(kx[-1] - (frz[2] - kh2)) < 1e-4   # 60-point radial grid of the 3D side
        print(f'radial xc: sphere {kx[ic]:.6f}, outside {kx[-1]-kx[ic]:.6f}, sum {kx[-1]:.6f} Ha')
print('OK')
```

Output:

```
C atom cc-pVTZ: 30 functions, 11058 grid points, f = 0.666667
t = 0.01, sigma = 0.005 Ha, rc = 1.5 bohr, -d2S/dt2 = 4.5003
--- LSDA: E0 = -37.466807 Ha, eps(2s up) = -0.52883, eps(2p up) = -0.22448 Ha
l=2 frozen 0.004779, frozen core 0.002059, relaxed 0.002045 Ha
l=2 FD energy 0.002045, FD Janak 0.002045, min eig A 0.5595 Ha
l=2 frozen Hartree 0.057650, frozen xc -0.052870, trace mode 1.15765 Ha
Fermi map gain: direct -0.0909, formula -0.0909
l=1 frozen -0.000000, frozen core -0.000000, relaxed -0.000000 Ha
l=1 FD energy 0.000000, FD Janak 0.000000, min eig A 0.5948 Ha
lowest eigenvalue -0.000000 Ha = -0.0000 eV: no negative direction
E(1,0,1)-E0 = -0.000250 Ha = -0.0068 eV, quadratic lam2/3 = 0.000682 Ha
PAW l=0: Q = 0.138732 bohr^0, smooth 0.537076, AE 0.207431, PS 0.206190 Ha
PAW l=0: without compensation charge F = 0.472877 Ha
PAW l=2: Q = 0.079786 bohr^2, smooth 0.224849, AE 0.112955, PS 0.097597 Ha
PAW l=2: without compensation charge F = 0.230750 Ha
PAW F0 = 0.538318, F2 = 0.240207, 6F2/25 = 0.057650 Ha
radial xc: sphere -0.033495, outside -0.019376, sum -0.052870 Ha
--- PBE: E0 = -37.789904 Ha, eps(2s up) = -0.53466, eps(2p up) = -0.22048 Ha
l=2 frozen -0.005617, frozen core -0.009751, relaxed -0.009774 Ha
l=2 FD energy -0.009774, FD Janak -0.009774, min eig A 0.5055 Ha
l=2 frozen Hartree 0.057598, frozen xc -0.063215, trace mode 1.16003 Ha
Fermi map gain: direct 0.4344, formula 0.4344
l=1 frozen 0.000000, frozen core 0.000000, relaxed 0.000000 Ha
l=1 FD energy -0.000000, FD Janak 0.000000, min eig A 0.6101 Ha
lowest eigenvalue -0.009774 Ha = -0.2660 eV: saddle
sigma_c = 0.002172 Ha = 0.0591 eV
E(1,0,1)-E0 = -0.005019 Ha = -0.1366 eV, quadratic lam2/3 = -0.003258 Ha
PAW F0 = 0.536085, F2 = 0.239993, 6F2/25 = 0.057598 Ha
--- HF: E0 = -37.528644 Ha, eps(2s up) = -0.84726, eps(2p up) = -0.28636 Ha
l=2 frozen -0.463167, frozen core -0.516075, relaxed -0.516206 Ha
l=2 FD energy -0.516205, FD Janak -0.516204, min eig A 0.3788 Ha
l=2 frozen Hartree 0.054631, frozen xc -0.517798, trace mode 0.74434 Ha
l=1 frozen -0.463167, frozen core -0.503033, relaxed -0.503033 Ha
l=1 FD energy -0.503033, FD Janak -0.503032, min eig A 0.6095 Ha
lowest eigenvalue -0.516206 Ha = -14.0467 eV: saddle
E(1,0,1)-E0 = -0.162925 Ha = -4.4334 eV, quadratic lam2/3 = -0.172069 Ha
PAW F0 = 0.508693, F2 = 0.227631, 6F2/25 = 0.054631 Ha
F0 - F2/5 = 0.463167 Ha
OK
```
